# Ambipolar Drift Mobility and Its Vanishing at Equal Carrier Densities, part 2

In a model GaN layer, a packet of extra electron-hole pairs drifts like a hole when electrons far outnumber holes, but hardly moves when the densities are equal. The question is how well this quasi-neutral result holds.

Total electron and hole densities are $n,p$, with positive mobilities $\mu_n,\mu_p$ and diffusion coefficients $D_n,D_p$. The elementary charge is $q>0$, the permittivity $\varepsilon$, and the net pair-generation rate $g$. Holes drift along the field $E$ (towards $+x$ when positive), electrons against it. Subscripts $x,t$ on densities or fields denote derivatives. The conservation equations and Gauss's law are

$$
n_t=\mu_n(nE)_x+D_n n_{xx}+g, \tag{1}
$$

$$
p_t=-\mu_p(pE)_x+D_p p_{xx}+g, \tag{2}
$$

$$
E_x=\frac{q}{\varepsilon}(\delta p-\delta n). \tag{6}
$$

The excesses $\delta n,\delta p$ are nearly equal; their common value $\delta$ obeys

$$
\boxed{\ \delta_t=D_a\delta_{xx}-\mu_aE\,\delta_x+g\ } \tag{10}
$$

$$
\boxed{\ \mu_a=\frac{\mu_n\mu_p(n-p)}{\mu_n n+\mu_p p}\ },\qquad
D_a=\frac{\mu_n nD_p+\mu_p pD_n}{\mu_n n+\mu_p p}. \tag{11}
$$

Positive $\mu_a$ means motion along $E$. With $\Sigma=\mu_n n+\mu_p p$, the small charge mismatch is

$$
\delta p-\delta n=-\tau_d\left[(\mu_n+\mu_p)E\delta_x
+(D_n-D_p)\delta_{xx}\right],\quad
\tau_d=\frac{\varepsilon}{q\Sigma}. \tag{21}
$$

Here $\tau_d$ is the dielectric relaxation time. The uniform net positive fixed charge density divided by $q$ is $N=n-p$.

The example, at 300 K, has $\mu_n=1000$ and $\mu_p=30$ cm²/Vs, $D_n=25.85$ and $D_p=0.776$ cm²/s, and $E=1.0$ kV/cm, so the minority-hole speed is $3\times10^4$ cm/s. The initial rms packet width is 2.0 µm, which suggests a wavenumber $k=5000$ cm⁻¹. The balanced background $n=p=10^{16}$ cm⁻³ has $\tau_d=0.510$ ps and $D_a=1.51$ cm²/s.

The first half's table has five density pairs $(n,p)$, in cm⁻³:

- electron excess $(1.001\times10^{16},10^{13})$
- pairs equal to doping $(2\times10^{16},10^{16})$
- strong injection $(1.1\times10^{17},10^{17})$
- balanced $(10^{16},10^{16})$
- hole excess $(10^{13},1.001\times10^{16})$

### Restoring Poisson's equation

A more complete treatment lets $\delta n$ and $\delta p$ differ from the start. Consider a weak disturbance of a uniform state, with amplitudes $n_1,p_1,E_1$ multiplying $e^{ikx+st}$. Recombination is left out of this calculation so that the effect of charge can be seen alone. In this section $n,p,E$ denote the uniform background values.

Gauss's law gives $ikE_1=(q/\varepsilon)(p_1-n_1)$. Define

$$
a=\frac{q\mu_n n}{\varepsilon},\qquad b=\frac{q\mu_p p}{\varepsilon},
$$

$$
X=ik\mu_nE-D_nk^2,\qquad Y=-ik\mu_pE-D_pk^2.
$$

Keeping terms linear in the amplitudes, the continuity equations become

$$
\begin{aligned}
sn_1&=Xn_1+a(p_1-n_1),\\
sp_1&=Yp_1-b(p_1-n_1). \tag{22}
\end{aligned}
$$

Collect each density on the left:

$$
(s-X+a)\,n_1=a\,p_1,\qquad (s-Y+b)\,p_1=b\,n_1.
$$

For non-zero amplitudes the product of the left-hand coefficients must equal $ab$:

$$
(s-X+a)(s-Y+b)=ab.
$$

Expansion and cancellation of $ab$ give

$$
(s-X)(s-Y)+b(s-X)+a(s-Y)=0. \tag{23}
$$

As $k\to0$, both $X$ and $Y$ vanish and (23) becomes $s(s+a+b)=0$. One root is $s=-(a+b)=-1/\tau_d$, the rapid decay of net charge. The other tends to zero. It is the slow, nearly neutral disturbance.

To follow the slow root, rearrange (23) as

$$
s=\frac{bX+aY}{a+b}-\frac{(s-X)(s-Y)}{a+b}. \tag{24}
$$

When $|X|$ and $|Y|$ are much smaller than $a+b$, the last term is a correction. The leading result is

$$
\begin{aligned}
s_0&=\frac{bX+aY}{a+b}\\
&=-ikE\,\frac{a\mu_p-b\mu_n}{a+b}
-k^2\frac{aD_p+bD_n}{a+b}\\
&=-ik\mu_aE-D_ak^2. \tag{25}
\end{aligned}
$$

The last line follows because $a$ and $b$ are proportional to $\mu_n n$ and $\mu_p p$ with the same factor. This is the quasi-neutral result again, reached without assuming that the two excesses are equal.

For the next order, insert $s_0$ in the correction. From its definition,

$$
s_0-X=\frac{a(Y-X)}{a+b},\qquad
s_0-Y=\frac{b(X-Y)}{a+b}.
$$

Their product is $-ab(X-Y)^2/(a+b)^2$. Equation (24) then gives

$$
s\simeq s_0+\frac{ab(X-Y)^2}{(a+b)^3},\quad
X-Y=ik(\mu_n+\mu_p)E-(D_n-D_p)k^2. \tag{26}
$$

At order $k^2$ the correction is real and negative. It acts as an additional spreading coefficient

$$
D_E=\frac{ab}{(a+b)^3}(\mu_n+\mu_p)^2E^2. \tag{27}
$$

At balance $ab/(a+b)^2=\mu_n\mu_p/(\mu_n+\mu_p)^2$ and $1/(a+b)=\tau_d$. Therefore

$$
D_E=\mu_n\mu_pE^2\tau_d
=(3\times10^4)(10^6)(0.510\times10^{-12})
=0.0153\ \text{cm}^2/\text{s}.
$$

This is about 1 percent of $D_a=1.51$ cm²/s.

The cross term in $(X-Y)^2$ is imaginary. Since the phase speed is $-\operatorname{Im}s/k$, it adds

$$
V_3=\frac{2ab}{(a+b)^3}(\mu_n+\mu_p)(D_n-D_p)Ek^2. \tag{28}
$$

In the balanced case at $k=5000$ cm⁻¹ this is 18.6 cm/s, against 18.8 cm/s from the full roots of (23). The small remainder comes from further terms of the expansion. The speed is 0.06 percent of the minority-hole speed and falls as $k^2$ for longer waves.

The full roots were also tested at $k=500$ cm⁻¹ for the five density pairs in the table of the first half. Their speeds agreed with $\mu_aE$ to within 0.05 percent of the larger of $|\mu_a|E$ and $\mu_pE$. Their spreading coefficients agreed with $D_a+D_E$ to within 0.2 percent.

### The two packets followed in time

The packets that opened the discussion were calculated from the nonlinear drift-diffusion equations with Gauss's law. The domain was a periodic length of 40 µm with its average field held at 1.0 kV/cm. Excess pairs recombined with a lifetime of 10 ns, and each run lasted one lifetime. The two runs differ in fixed charge, pair background and packet amplitude.

In the electron-excess run, $N=10^{16}$ cm⁻³, and both the pair background and the initial packet peak were $10^{13}$ cm⁻³. The prediction for a weak packet is

$$
\mu_aEt=(29.97)(1000)(10^{-8})
=3.00\times10^{-4}\ \text{cm}=3.00\ \text{µm}.
$$

The calculated displacement is 2.996 µm; the prediction to the same number of digits is 2.997 µm.

In the balanced run, $N=0$, and both the background and the initial peak were $10^{16}$ cm⁻³. This was a large disturbance: it doubled the density at its crest. The centre of its hole excess moved 0.015 nm, and the centre of its electron excess moved 4.6 nm against the field. The separation is the small dipole of (21). For a weak packet it is $\tau_d(\mu_n+\mu_p)E=5.3$ nm, set up within a few $\tau_d$, with the holes moving $\mu_pE\tau_d=0.15$ nm forward and the electrons 5.1 nm back. The hole figure is so small because the recombination rate was taken proportional to the hole excess, which draws the hole centre back by nearly the same amount over one lifetime. With the rate proportional to the electron excess instead, the hole centre moves about 4 nm along the field. The balanced packet is thus stationary to within a few nanometres, against 3 µm for the other.

The 18.8 cm/s of the sinusoidal wave does not reappear as a displacement of 1.9 nm. In linear theory the motion of a packet's centre is fixed by the term in $s$ proportional to $k$ as $k\to0$. The term behind (28) is proportional to $k^3$. It can skew a packet without shifting its centre. The balanced packet is too strong for linear theory to apply strictly, but the calculated displacement of its hole centre shows no such shift either.

The balanced packet widened from 2.00 to 2.65 µm. Half the growth rate of its variance gives a spreading coefficient of 1.517 cm²/s, compared with $D_a=1.506$ cm²/s. The difference, 0.011 cm²/s, has the sign and size of $D_E$. It is smaller than the weak-disturbance value of 0.0153 cm²/s. A weak packet on the same background gives 0.0153 cm²/s, so the shortfall comes from the large amplitude. A plausible reason is that both $E$ and $\tau_d$ are reduced in the dense part of the packet. The last digit depends on the domain: a length of 80 µm gives 1.516 cm²/s and a difference of 0.010 cm²/s.

### When equal densities are not enough

The zero depends on a uniform division of current between electrons and holes. It can fail at $n=p$ if the ratio of their mobilities changes through the packet.

First let the drift speeds be general functions $v_n(E)$ and $v_p(E)$, both positive. A prime denotes a derivative with respect to $E$. Without diffusion and sources,

$$
\begin{aligned}
\delta_t&=(nv_n)_x=v_n\delta_x+nv_n'E_x,\\
\delta_t&=-(pv_p)_x=-v_p\delta_x-pv_p'E_x.
\end{aligned}
$$

Multiply the first by $pv_p'$ and the second by $nv_n'$, then add. The terms in $E_x$ cancel, leaving a disturbance speed

$$
V=\frac{nv_n'v_p-pv_p'v_n}{nv_n'+pv_p'}. \tag{29}
$$

At $n=p$ it vanishes if $v_n'/v_n=v_p'/v_p$, which means that $v_n/v_p$ does not change with field. Constant mobilities satisfy this condition.

As a model of velocity saturation, take $v_j=\mu_jE/(1+r_j)$ with $r_j=\mu_jE/v_{s,j}$, where $j$ stands for $n$ or $p$. Differentiation gives $v_j'=\mu_j/(1+r_j)^2$, so $v_j/v_j'=E(1+r_j)$. At equal densities (29) becomes

$$
V=E(r_p-r_n)\frac{v_n'v_p'}{v_n'+v_p'}. \tag{30}
$$

Rough saturation speeds of $2\times10^7$ cm/s for electrons and $10^7$ cm/s for holes give $r_n=0.050$ and $r_p=0.003$. Then $v_n'=907$ and $v_p'=29.8$ cm²/Vs, and

$$
V=1000(0.003-0.050)\frac{907\times29.8}{907+29.8}
\simeq-1.36\times10^3\ \text{cm/s}.
$$

A weak packet would move 136 nm against the field in 10 ns. This is 4.5 percent of the minority-hole displacement. The result depends strongly on the saturation law: with $v_j=\mu_jE/\sqrt{1+r_j^2}$ and the same parameters, the speed is −72 cm/s.

Next let each mobility depend on its own carrier density. Define the logarithmic slopes $\ell_n=d\ln\mu_n/d\ln n$ and $\ell_p=d\ln\mu_p/d\ln p$. Since $d(n\mu_n)/dn=\mu_n(1+\ell_n)$, the drift parts of the equations are

$$
\begin{aligned}
\delta_t&=\mu_n(1+\ell_n)E\delta_x+n\mu_nE_x,\\
\delta_t&=-\mu_p(1+\ell_p)E\delta_x-p\mu_pE_x.
\end{aligned}
$$

At $n=p$, multiply them by $\mu_p$ and $\mu_n$ and add. The field gradient cancels, and

$$
V=E\frac{\mu_n\mu_p}{\mu_n+\mu_p}(\ell_p-\ell_n). \tag{31}
$$

An assumed $\ell_n=-0.02$ with $\ell_p=0$ gives $1000\times29.13\times0.02=583$ cm/s, or 58 nm along the field in 10 ns for a weak packet. Equal slopes would restore the zero.

### How the model compares with GaN

The GaN values are rough. An electron mobility of 1000 cm²/Vs belongs to good, lightly doped material, and a pair lifetime of 10 ns is long for many samples. At 300 K the gap of about 3.4 eV leaves practically no thermal pairs, so the balanced state needs light as well as close compensation of donors and acceptors. The background of $10^{16}$ cm⁻³ requires $10^{16}/10^{-8}=10^{24}$ pairs per cm³ per second. Above-gap light is absorbed strongly in GaN, which makes uniform generation over tens of micrometres an idealization. The zero also requires the net fixed charge to vanish. If $n$ exceeds $p$ by 1 percent, $\mu_a$ is 0.29 cm²/Vs, and a weak packet moves 29 nm in a lifetime. With $N=10^{16}$ cm⁻³ and an equal density of holes, $\mu_a$ rises to 14.8 cm²/Vs and the displacement to 1.5 µm. Traps whose charge follows the packet also break the equality of the two excesses, and compensating acceptors are such traps. At $p=10^{16}$ cm⁻³, an acceptor level 0.17 to 0.20 eV above the valence band is about half to three-quarters neutral, so equal donor and acceptor densities do not give $n=p$. Even at $n=p$, a linear estimate with assumed capture coefficients of $10^{-8}$ to $10^{-5}$ cm³/s moves a weak packet 20 to 70 nm against the field in 10 ns for $10^{15}$ cm⁻³ of such acceptors, and 200 to 600 nm for $10^{16}$ cm⁻³.

Near balance, for constant mobilities, (11) gives

$$
\mu_a\simeq\frac{\mu_n\mu_p}{\mu_n+\mu_p}\,\frac{n-p}{p},
\qquad |n-p|\ll p. \tag{32}
$$

Thus a design that relies on a stationary packet must control the relative imbalance $(n-p)/p$. For a given tolerable drift, the permitted difference $n-p$ grows in proportion to the pair density. This rule holds at a fixed field, for fixed charge that does not respond to the packet, and it assumes constant mobilities. If they vary with field, the stationary point itself moves away from $n=p$: with the first saturation law above, (29) vanishes at $n/p=(1+r_n)/(1+r_p)=1.047$.

The remaining estimates concern effects that the model leaves out. Degeneracy changes the electron ratio $D_n/\mu_n$ by 0.16 percent at $10^{16}$ cm⁻³ (1.7 percent at $1.1\times10^{17}$ cm⁻³), which affects spreading and not the drift terms that determine $\mu_a$. With a rough exciton binding energy of 25 meV and masses of 0.2 and 1.0 electron masses, an equilibrium estimate gives 3 bound pairs per 100 free pairs. Excitons are neutral, and their formation and break-up change the electron and hole densities equally, so both belong in $g$ and leave the zero at $n=p$ in place. If the exchange with free pairs is fast, however, $g$ follows the packet. For immobile excitons this lowers the spreading coefficient at balance by about 6 percent, and the drift speed at $n=2p=2\times10^{16}$ cm⁻³ by about 8 percent.

An assumed energy relaxation time of 0.3 ps gives an electron temperature rise of 2.3 K. If the electron mobility depends on this temperature, it depends on the field, and the zero can shift as described by (29). Joule heating is $1.65\times10^6$ W/cm³. If each recombining background pair also releases its full gap energy as heat, another $0.54\times10^6$ W/cm³ is added. For a 100 ns pulse and a heat capacity of 3.0 J/(cm³ K), the lattice warms by

$$
\frac{(1.65+0.54)\times10^6\times10^{-7}}{3.0}=0.07\ \text{K}.
$$

Heat from any photon energy above the gap is not included. Continuous operation would need a separate thermal calculation. The applied field is about $3\times10^{-4}$ of a rough breakdown field of 3 MV/cm.

The field and the density variation are both taken along the crystal's c axis, so the mobility components along that axis are the ones that enter. If the field and the density variation are not parallel, or if the packet varies in three dimensions, unequal anisotropies of the two carriers can prevent the cancellation that used scalar mobilities. The remaining values for the five density pairs are listed in the numerical output.

## Computed results

```
Temperature: 300 K; relative permittivity: 9.5
Electron, hole mobility: 1000, 30 cm2/Vs
Electron, hole diffusion: 25.85, 0.7756 cm2/s
Applied field: 1.0 kV/cm
Packet rms width: 2.0 um; lifetime: 10 ns
Table: n, p [cm^-3]; mu_a [cm2/Vs]; D_a [cm2/s];
  speed mu_a E, full-model speed at k = 1/width [cm/s]
electron excess: 1.001e+16, 1.000e+13; 29.969; 0.776; 2.9969e+04, 2.9969e+04
equal doping and pairs: 2.000e+16, 1.000e+16; 14.778; 1.146; 1.4778e+04, 1.4783e+04
strong injection: 1.100e+17, 1.000e+17; 2.655; 1.441; 2.6549e+03, 2.6564e+03
balanced: 1.000e+16, 1.000e+16; 0.000; 1.506; 0.0000e+00, 1.8795e+01
hole excess, mirror case: 1.000e+13, 1.001e+16; -966.806; 25.044; -9.6681e+05, -9.6635e+05
Nonlinear runs over one lifetime:
Minority packet peak and pair background: 1.0e+13 cm^-3
Minority packet shift, computed: 2.9959 um
Minority packet shift, mu_a E t: 2.9969 um
Balanced packet peak and pair background: 1.0e+16 cm^-3
Balanced packet shift, computed: 0.015 nm
Balanced packet final rms width: 2.652 um
Balanced spreading, computed: 1.5170 cm2/s
Balanced spreading, D_a: 1.5059 cm2/s
Balanced case, quasi-neutrality and neglected effects:
Dielectric relaxation time: 0.510 ps
Debye length: 26.1 nm
Relative charge mismatch at k = 1/width: 0.264 %
Extra field-driven spreading: 0.0153 cm2/s
mu_a with n 1 % above p: 0.288 cm2/Vs
Assumed saturation speeds e, h: 2.0e+07, 1.0e+07 cm/s
Residual speed, saturation power 1: -1356.7 cm/s
Residual speed, saturation power 2: -72.4 cm/s
Saturation-1 shift in a lifetime: -135.7 nm
Assumed log slope of electron mobility: -0.02
Residual speed from that slope: 582.7 cm/s
Electron mass, hole mass: 0.2, 1.0 m_e
Degeneracy correction to electron D/mu: 0.158 %
Exciton binding: 25 meV
Exciton-to-free-pair ratio: 3.08 %
Energy relaxation time: 0.3 ps
Electron temperature rise: 2.32 K
Pair generation rate: 1.00e+24 cm^-3 s^-1; gap: 3.4 eV
Joule heating: 1.650e+06 W/cm3
Recombination heating, upper bound: 5.447e+05 W/cm3
Heat capacity: 3.0 J/(cm3 K)
Lattice rise in 100 ns: 0.0732 K
Rough breakdown field: 3.0 MV/cm
Applied/breakdown field: 3.33e-04
```
